MARGIN COMMENTS ON T(E) = Tr[ΓL G ΓR G†]

1. What is claimed

Non-interacting electrons move in a finite region D joined to two leads, L and R. Per spin, the transmission at energy E is

T(E) = Tr[ΓL G ΓR G†].

T is the sum of the transmission probabilities of all incoming modes at E. It is a single probability when there is one incoming mode.

The Hamiltonian H is Hermitian and is written in an orthonormal basis. Its diagonal blocks are HL, HD and HR. The block τL takes amplitudes from D to L, and τR takes them from D to R. The return blocks are τL† and τR†. No block joins L directly to R. With z = E + iη and η > 0, define

gL = (z − HL)⁻¹,  ΣL = τL† gL τL,  ΓL = i(ΣL − ΣL†),

the same with R for L, and

G = (z − HD − ΣL − ΣR)⁻¹.

The leads are made infinitely long first, and then η → 0. The energy E lies in the continuous spectrum, where G stays finite in this limit.


2. Why Γ is a density of states seen through the contact

Since gL⁻¹ = z − HL, we have (gL†)⁻¹ − gL⁻¹ = −2iη. Multiply by gL† on the left and gL on the right:

gL − gL† = −2iη gL†gL.

Hence aL = i(gL − gL†) = 2η gL†gL. This tends to 2πδ(E − HL), and

ΓL = τL† aL τL.

So ΓL is Hermitian and has no negative eigenvalue. The same holds for R. Both derivations below use this identity.


FIRST DERIVATION: SCATTERING STATES

3. The amplitude inside the region

Take a state φ of the isolated right lead with energy E. It is a wave travelling toward the contact plus its reflection at the cut end. Joining the region changes it to ψ, with parts ψL, ψD and ψR. The Schrödinger equation in the three parts reads

(E − HL)ψL = τL ψD,
(E − HR)ψR = τR ψD,
(E − HD)ψD = τL†ψL + τR†ψR.

Nothing comes in from the left, so the retarded solution there is ψL = gL τL ψD. On the right, φ solves the equation without a source, so ψR = φ + gR τR ψD. Put both into the third line:

(E − HD − ΣL − ΣR)ψD = τR†φ,  hence  ψD = G τR†φ.

Both self-energies enter G because the electron, once inside, can leave through either contact.


4. How a stationary state can carry a rate

The rate needed is the one at which the bond τL feeds the left lead. From iħ dψL/dt = HL ψL + τL ψD, the part of d(ψL†ψL)/dt due to that bond is

J = (1/iħ)[ψL†τLψD − (τLψD)†ψL].

In an infinite lead this flow is carried away from the contact, so the state can be stationary while J is not zero. Insert ψL = gL τL ψD:

J = (1/iħ) ψD†(ΣL† − ΣL)ψD = (1/ħ) ψD†ΓLψD.

The last step uses ΣL† − ΣL = iΓL.


5. Why one filled mode brings in 1/h electrons per unit time and energy

Normalise the states of the isolated right lead in energy:

⟨φa(E)|φb(E′)⟩ = δab δ(E − E′).

Let Ama be the amplitude of incoming mode m in φa, scaled so that |Ama|² is a flux. Form a packet from the φa with coefficients ca(E). Its norm is ∫dE c†c. At early times the packet consists of incoming waves, and all of it crosses a distant section of the lead once on its way in. Integrating the inward flux over time and using

∫dt exp[i(E − E′)t/ħ] = h δ(E − E′)

gives h∫dE c†A†A c. This equals the norm for every choice of c, so hA†A = 1.

Each incoming mode, together with its reflection, defines one state of the isolated lead. So A is square and hAA† = 1 as well. Filling every φa once is therefore the same as filling every incoming mode once, each with flux 1/h per unit energy and with no interference between different modes.


6. The sum over incoming states

Let all φa(E) be filled. The flux into L per unit energy is

(1/ħ) Σa φa†τR G†ΓL G τR†φa = (1/ħ) Tr[ΓL G τR†(Σa φaφa†)τR G†].

The bracket is δ(E − HR) = aR/2π, by comment 2. With τR†aRτR = ΓR the flux becomes

(1/2πħ) Tr[ΓL G ΓR G†] = (1/h) Tr[ΓL G ΓR G†].

Dividing by the flux 1/h of one incoming mode gives the sum of the transmission probabilities, which is T(E). This completes the first derivation.


SECOND DERIVATION: LINEAR RESPONSE

7. What is computed instead

No scattering state is used here. T is identified through the Landauer relation for a small bias. If the potential energy of lead R is raised by U, the flux of electrons into L is, to first order,

J = (U/h) ∫dE (−f′(E)) T(E),

where f is the Fermi function and f′ its derivative. The task is to obtain J from the equilibrium system.

Let NL and NR be the projectors on the leads. The operators for the rates of inflow are

JL = (i/ħ)[H, NL],  JR = (i/ħ)[H, NR].

JL has the L–D blocks alone, so JL NR = NR JL = 0. The perturbation U NR commutes with NL and leaves JL unchanged.


8. The response without a lost factor of two

Switch on U NR exp(2ηt/ħ) from the distant past, starting from the density matrix f(H). Take H real, so that its eigenstates n, with energies En, can be chosen real. At t = 0 the first-order change of the density matrix is

δρmn = U (NR)mn (fn − fm)/(x + 2iη),  x = En − Em.

The flux is J = Σmn (JL)nm δρmn. For real eigenstates (JL)nm changes sign when m and n are exchanged, and (NR)mn does not. The factor fn − fm changes sign too. The sum therefore keeps the part of 1/(x + 2iη) that is even in x:

½[1/(x + 2iη) + 1/(−x + 2iη)] = −2iη/(x² + 4η²).

Now write fn − fm = x q, where q is the difference quotient of f, and use x(NR)mn = iħ(JR)mn. The result is

J = ħU Σmn q (JL)nm (JR)mn · 2η/(x² + 4η²).


9. From the double sum to a trace

Let D(y) = (η/π)/(y² + η²). The convolution of two such curves doubles the width:

2η/(x² + 4η²) = π ∫dE D(E − Em) D(E − En).

As η → 0, pairs at a fixed distance x lose their weight and q becomes f′(E). Hence

J = πħU ∫dE f′(E) Tr[JL D JR D],

where D now stands for the operator D(E − H). Here the temperature is kept positive while η → 0. If the temperature is then lowered to zero, −f′ selects the energy E = μ. Since μ is free, comparison with comment 7 gives, for each E,

T(E) = −2π²ħ² Tr[JL D JR D].

The minus sign is there because JR counts electrons entering R, while the flow runs out of R.


10. Two of the four terms vanish

Let K = (z − H)⁻¹ be the resolvent of the whole system. Then D = (i/2π)(K − K†), and the trace splits into four terms. Because

[H, NR] = NR(z − H) − (z − H)NR,

the term with two factors K is

Tr[JL K JR K] = (i/ħ) Tr[JL(K NR − NR K)] = 0,

by JL NR = NR JL = 0. The term with two factors K† vanishes in the same way. What remains is

T = −(ħ²/2){Tr[JL K JR K†] + Tr[JL K† JR K]}.


11. The mixed terms count lead states

With one K and one K† the two values of z differ, and an extra piece survives:

K[H, NR]K† = K NR − NR K† + 2iη K NR K†.

The first two pieces again drop out against JL. Treating [H, NL] in the same way, with NL NR = 0, gives

Tr[JL K JR K†] = −(4η²/ħ²) Tr[NL K NR K†].

The other mixed term has K and K† exchanged. For real H, K is symmetric, so the two terms are equal. Therefore

T = 4η² Tr[NL K NR K†].

The factor η² does not make this vanish, because the sums over the infinite leads grow as η falls.


12. Eliminating the leads

The R column of (z − H)K = 1 gives three equations:

KLR = gL τL KDR,
KRR = gR + gR τR KDR,
(z − HD)KDR = τL†KLR + τR†KRR.

They yield KDR = G τR†gR, and then

KLR = gL τL G τR†gR.

Put this into the last formula of comment 11 and share out the factor 4η²:

T = Tr[τL†(2η gL†gL)τL G τR†(2η gR gR†)τR G†].

The brackets are aL and aR by comment 2, since gR commutes with gR†. So T = Tr[ΓL G ΓR G†]. This completes the second derivation.


WHAT EACH ROUTE ASSUMES

13. Shared premises

Both routes take a static one-electron Hamiltonian, an orthonormal basis, no direct L–R coupling, leads made infinite before η → 0, and an energy in the continuous spectrum.

14. Premises of the scattering route

It assumes that packets in the right lead come in, reflect and go out, so that incoming modes are defined. It uses no Fermi function, no small bias and no reality of H. If a bias changes H, the formula holds with the H of the biased system.

15. Premises of the response route

It assumes an equilibrium starting state, a first-order response to U, a real H, and the Landauer relation as the link between flux and T. It needs no list of modes. The real H enters twice: in the symmetry of comment 8 and in the equality of the mixed terms in comment 11.


USING THE FORMULA

16. Which lead comes first in the trace

As derived in comment 6, the trace describes electrons going from R to L. Swapping the labels gives the same number, even for complex H. From the definition of G, as η → 0,

i(G − G†) = G(ΓL + ΓR)G† = G†(ΓL + ΓR)G.

Multiply the last two forms by ΓL and take the trace. The terms with ΓL twice are equal by cyclic order and cancel. What is left is

Tr[ΓL G ΓR G†] = Tr[ΓL G†ΓR G] = Tr[ΓR G ΓL G†].


17. A check by matching waves

Join two sites to two identical chains with hopping −t, so that E = −2t cos k. In units of t, the assumed site energies are 0.3 (left) and −0.4 (right), the assumed matrix element between the sites is 0.7, and the assumed phase is k = 1.1. Number the sites of each chain outward from the contact. The wave is exp(−ikn) + r exp(ikn) on the right and s exp(ikn) on the left. At n = 0 these waves equal the amplitudes on the two sites. Solving the two site equations with these conditions gives |s|² = 0.7540 and |r|² = 0.2460, with sum 1.

For the trace, each chain has Σ = −t exp(ik) on its end site, so Γ = 2t sin k there. The trace gives T = 0.7540, equal to |s|².


18. One site between unequal contacts

Take a single-site model of a metal contact with ΓL = 0.5 eV and ΓR = 2 eV. Let both widths be independent of energy, and let ε be the site energy including the real parts of the self-energies. All matrices are now numbers:

G = 1/[E − ε + i(ΓL + ΓR)/2],
T = ΓLΓR/[(E − ε)² + (ΓL + ΓR)²/4].

At E = ε this is 4ΓLΓR/(ΓL + ΓR)² = 0.640. For two equivalent spins at zero temperature with μ = ε, the model's conductance is 1.28 e²/h. The full width of T(E) at half its maximum is ΓL + ΓR = 2.50 eV. At an assumed distance of 1 eV from ε, T is 0.390.

The complement is

1 − T = [(E − ε)² + (ΓL − ΓR)²/4]/[(E − ε)² + (ΓL + ΓR)²/4].

It is never negative, and it vanishes when E = ε and ΓL = ΓR. In this contact the unequal widths hold T below 1 at every energy.

The same example shows what goes wrong if G contains the left self-energy alone. At E = ε the formula would then return 4ΓR/ΓL = 16. That exceeds 1, which one incoming mode cannot do.